# Deriving the cumulant Green's function, and what its approximations cost: a numerical check

```python
"""Cumulant from the linearized, decoupled Kadanoff-Baym functional equation.
Tests: W(t)<->W(w); the ODE for C (symbolic); double time integral of W;
exact diagonalization vs exp(C) and vs G0W0; the linearized functional equation
with dG/dphi from finite kicks; errors of linearization and of decoupling.
Hartree atomic units, hole branch, energy zero = eps_H - v_ii,ii."""
import numpy as np
import sympy as sp
from math import factorial
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]

def gl(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + 0.5*(hi-lo)*(x+1), 0.5*(hi-lo)*w

def cum(g2, w, T):
    return g2*(np.exp(-1j*w*T) + 1j*w*T - 1)/w**2

# ---- worked example: localized s orbital in a plasmon-pole electron gas
rs, zeta, delta, d, T = 2.19, 5.0, 0.3, 0.2, 3.0
kF = (9*np.pi/4)**(1/3)/rs
wp = np.sqrt(3/rs**3)
wq = lambda q: np.sqrt(wp**2 + kF**2*q**2/3 + q**4/4)
rho = lambda q, z: (1 + q**2/(4*z**2))**-2

def qint(f, z):  # integral over q, with q = 2 z x
    return 2*z*quad(lambda x: f(2*z*x)*rho(2*z*x, z)**2, 0, np.inf,
                    epsabs=1e-12, epsrel=1e-10, limit=400)[0]

a_of = lambda z: wp**2/np.pi*qint(lambda q: wq(q)**-3, z)
a = a_of(zeta)
shift = wp**2/np.pi*qint(lambda q: wq(q)**-2, zeta)
vii = 2/np.pi*qint(lambda q: 1.0, zeta)
assert abs(vii - 5*zeta/8) < 1e-8
assert abs(a_of(0.005)/(5*0.005/8/(2*wp)) - 1) < 1e-3
w0 = shift/a
g2 = a*w0**2
g = np.sqrt(g2)
print(f"inputs: rs={rs} bohr, zeta={zeta} 1/bohr, delta={delta} Ha, d={d} Ha, T={T} 1/Ha")
print(f"1 Ha = {EV:.4f} eV; kF = {kF:.4f} 1/bohr")
print(f"omega_p = {wp:.4f} Ha = {wp*EV:.2f} eV; v_ii,ii = {vii:.4f} Ha")
print(f"a = {a:.4f}; Z = exp(-a) = {np.exp(-a):.4f}")
print(f"Delta = {shift:.4f} Ha = {shift*EV:.2f} eV")
print(f"omega_0 = {w0:.4f} Ha = {w0*EV:.2f} eV; g^2 = {g2:.4f} Ha^2; g = {g:.4f} Ha")
for z in (0.5, 0.05, 0.005):
    print(f"zeta={z} 1/bohr: a = {a_of(z):.5f}, v_ii,ii/(2 omega_p) = {5*z/16/wp:.5f}")

# ---- time-ordered W_p(t) against W_p(w)
t, wt = gl(300, 0, 100)
eta, om = 0.3, 0.9
ft = np.sum(wt*(-1j)*np.exp(-1j*w0*t - eta*t)*2*np.cos(om*t))
assert abs(ft - (1/(om-w0+1j*eta) - 1/(om+w0-1j*eta))) < 1e-9

# ---- symbolic: i d/dt1 C = - int_{t1}^{t2} W(t1-t4) dt4, C(0)=0
t1, t2, t4 = sp.symbols("t1 t2 t4", real=True)
ws = sp.symbols("w", positive=True)
Cs = (sp.exp(-sp.I*ws*(t2-t1)) + sp.I*ws*(t2-t1) - 1)/ws**2
rhs = -sp.integrate(-sp.I*sp.exp(-sp.I*ws*(t4-t1)), (t4, t1, t2))
assert sp.simplify(sp.expand(sp.I*sp.diff(Cs, t1) - rhs)) == 0
assert sp.simplify(Cs.subs(t2, t1)) == 0

# ---- double time integral of the dispersive W_p (modes with q < 8)
q, wqq = gl(200, 0, 8)
Bq = wqq*wp**2/np.pi*rho(q, zeta)**2/wq(q)
assert abs(np.sum(Bq/wq(q)**2) - a) < 1e-4   # tail q > 8 is about 1e-6
ta, wa = gl(120, 0, T)
C_time = 0
for tp, wtp in zip(ta, wa):
    tb, wb = gl(120, tp, T)
    W = -1j*np.exp(-1j*np.outer(tb-tp, wq(q))) @ Bq
    C_time += -1j*wtp*np.sum(wb*W)
C_spec = np.sum(cum(Bq, wq(q), T))
assert abs(C_time - C_spec) < 1e-9
print(f"dispersive C(T), q<8 1/bohr: {C_spec:.5f}")

# ---- one hole in filled levels coupled to a boson
def hole(eps, gm, nb):
    n, b = len(eps), np.diag(np.sqrt(np.arange(1, nb)), 1)
    H = (np.kron(np.diag(-np.array(eps, float)), np.eye(nb))
         + np.kron(np.eye(n), w0*np.diag(np.arange(nb))) - np.kron(gm, b + b.T))
    E, V = np.linalg.eigh(H)
    return E, V, (lambda s: (V*np.exp(-1j*E*s)) @ V.T)

nb = 30
E, V, U = hole([0.0], np.array([[g]]), nb)
C1 = cum(g2, w0, T)
assert abs(U(T)[0, 0] - np.exp(C1)) < 1e-10
print(f"single-mode C(T) = {C1:.5f}")
for n in range(4):
    wn = np.exp(-a)*a**n/factorial(n)
    assert abs(V[0, n]**2 - wn) < 1e-10 and abs(-E[n] - (shift - n*w0)) < 1e-10
    print(f"cumulant peak n={n}: {(shift-n*w0)*EV:.2f} eV, weight {wn:.4f}")
Eg, Vg, _ = hole([0.0], np.array([[g]]), 2)   # at most one boson = G0W0
sep = np.sqrt(w0**2 + 4*g2)
for k, sgn in enumerate((1, -1)):
    x = (-w0 + sgn*sep)/2
    zx = 1/(1 + g2/(x+w0)**2)
    assert abs(-Eg[k] - x) < 1e-12 and abs(Vg[0, k]**2 - zx) < 1e-12
    print(f"G0W0 pole: {x*EV:.2f} eV, weight {zx:.4f}")
print(f"G0W0 separation = {sep*EV:.2f} eV, ratio to omega_0 = {sep/w0:.4f}")

# ---- linearized functional equation, derivative from kicks phi = eta delta(t-s)
def kbe(eps, gm):
    _, _, U = hole(eps, gm, nb)
    i0 = np.arange(len(eps))*nb
    red = lambda M: 1j*M[np.ix_(i0, i0)].T      # G_ij = i <j0|U|i0>
    h = 1e-4
    K = np.kron(expm(1j*h*gm) - expm(-1j*h*gm), np.eye(nb))/(2*h)
    dG = lambda s: red(U(T-s) @ K @ U(s))
    lhs = -1j*(red(U(T+h)) - red(U(T-h)))/(2*h) - np.diag(eps) @ red(U(T))
    s, w = gl(30, 0, T)
    rhs = sum(wi*1j*(-1j*np.exp(-1j*w0*si))*gm @ dG(si) for si, wi in zip(s, w))
    return lhs, rhs, dG, red(U(T))

lhs, rhs, _, _ = kbe([0.0, -delta], g*np.array([[1, 0.5], [0.5, 0.8]]))
res = np.max(np.abs(lhs - rhs))
assert res < 1e-6 and np.max(np.abs(lhs)) > 1e-2
print(f"matrix equation, coupling g*[[1,.5],[.5,.8]]: max|lhs|={np.max(np.abs(lhs)):.4f} Ha, residual {res:.0e} Ha")
_, _, dG, G1 = kbe([0.0], np.array([[g]]))
assert abs(dG(1.1)[0, 0] - 1j*g*G1[0, 0]) < 1e-7
ratio = g*(1j*U(T/2)[0, 0])**2/dG(T/2)[0, 0]
assert abs(ratio - np.exp(2*cum(g2, w0, T/2) - C1)) < 1e-6
print(f"GG / (dG/dphi) at s=T/2: {ratio:.4f}, modulus {abs(ratio):.4f}")

# ---- cost of linearization: N two-level systems
def tls(gam, kap):
    return np.linalg.eigh(np.array([[0, gam], [gam, w0 + kap]]))

def excess(N, dd):  # exact N ln f minus the Gaussian cumulant
    e, v = tls(g/np.sqrt(N), dd/np.sqrt(N))
    f = np.sum(v[0]**2*np.exp(-1j*e*T))
    return N*np.log(f*np.exp(-C1/N))

s, w = gl(40, 0, T)
C3 = 1j*g2*d*np.sum(w*s*(T-s)*np.exp(-1j*w0*s))   # N C_3 times sqrt(N)
assert abs(excess(1e6, d)*1e3/C3 - 1) < 1e-2
assert abs(abs(excess(1e3, 0)/excess(1e4, 0))/10 - 1) < 2e-2
print(f"sqrt(N)*N*C3 = {C3:.5f}; exact at N=1e6: {excess(1e6, d)*1e3:.5f}")
print(f"d=0: |excess| N=1e3 {abs(excess(1e3, 0)):.3e}, N=1e4 {abs(excess(1e4, 0)):.3e}")
def meanV(lam):
    v0 = tls(lam*g, lam*d)[1][:, 0]
    return v0 @ np.array([[0, g], [g, d]]) @ v0
h = 1e-3
chi2 = (meanV(h) - 2*meanV(0.0) + meanV(-h))/h**2
assert abs(chi2/(6*g2*d/w0**2) - 1) < 1e-4
print(f"static quadratic response (N=1) = {chi2:.5f} Ha")
for N in (1, 4, 16, 256):
    zz = [tls(g/np.sqrt(N), dd/np.sqrt(N))[1][0, 0]**(2*N) for dd in (0, d)]
    print(f"N={N}: exact Z = {zz[0]:.4f} (d=0), {zz[1]:.4f} (d={d} Ha)")

# ---- cost of decoupling: purely off-diagonal coupling
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
def err(lam, dl):
    Ul = hole([0.0, -dl], lam*g*sx, nb)[2]
    return abs(np.log(Ul(T)[0, 0]*np.exp(-cum(lam**2*g2, w0+dl, T))))

assert err(1.0, 0.0) < 1e-10
r4 = err(0.05, delta)/err(0.025, delta)
assert abs(r4/16 - 1) < 0.05
print(f"step (D): error ratio on halving g = {r4:.2f}; error at full g = {err(1.0, delta):.4f}")
for dl in (0.0, delta):
    E2, V2, _ = hole([0.0, -dl], g*sx, nb)
    zex = np.sum(V2[0, np.abs(E2 - E2[0]) < 1e-9]**2)
    print(f"delta={dl} Ha: Z exact {zex:.4f}, (D) {np.exp(-g2/(w0+dl)**2):.4f}, (B) 1")
    print(f"delta={dl} Ha: shift exact {-E2[0]*EV:.2f} eV, (D) {g2/(w0+dl)*EV:.2f} eV, (B) 0")
print("ALL CHECKS PASSED")
```

Printed output:

```
inputs: rs=2.19 bohr, zeta=5.0 1/bohr, delta=0.3 Ha, d=0.2 Ha, T=3.0 1/Ha
1 Ha = 27.2114 eV; kF = 0.8763 1/bohr
omega_p = 0.5344 Ha = 14.54 eV; v_ii,ii = 3.1250 Ha
a = 0.4328; Z = exp(-a) = 0.6487
Delta = 0.2909 Ha = 7.91 eV
omega_0 = 0.6721 Ha = 18.29 eV; g^2 = 0.1955 Ha^2; g = 0.4422 Ha
zeta=0.5 1/bohr: a = 0.23674, v_ii,ii/(2 omega_p) = 0.29237
zeta=0.05 1/bohr: a = 0.02916, v_ii,ii/(2 omega_p) = 0.02924
zeta=0.005 1/bohr: a = 0.00292, v_ii,ii/(2 omega_p) = 0.00292
dispersive C(T), q<8 1/bohr: -0.54418+0.50880j
single-mode C(T) = -0.61927+0.48211j
cumulant peak n=0: 7.91 eV, weight 0.6487
cumulant peak n=1: -10.37 eV, weight 0.2807
cumulant peak n=2: -28.66 eV, weight 0.0607
cumulant peak n=3: -46.95 eV, weight 0.0088
G0W0 pole: 5.97 eV, weight 0.8026
G0W0 pole: -24.26 eV, weight 0.1974
G0W0 separation = 30.23 eV, ratio to omega_0 = 1.6526
matrix equation, coupling g*[[1,.5],[.5,.8]]: max|lhs|=0.2152 Ha, residual 1e-10 Ha
GG / (dG/dphi) at s=T/2: 1.1687-0.4155j, modulus 1.2404
sqrt(N)*N*C3 = 0.13424+0.08465j; exact at N=1e6: 0.13426+0.08484j
d=0: |excess| N=1e3 2.132e-04, N=1e4 2.132e-05
static quadratic response (N=1) = 0.51930 Ha
N=1: exact Z = 0.8026 (d=0), 0.8511 (d=0.2 Ha)
N=4: exact Z = 0.7093 (d=0), 0.7607 (d=0.2 Ha)
N=16: exact Z = 0.6666 (d=0), 0.7016 (d=0.2 Ha)
N=256: exact Z = 0.6499 (d=0), 0.6601 (d=0.2 Ha)
step (D): error ratio on halving g = 16.00; error at full g = 0.0650
delta=0.0 Ha: Z exact 0.6487, (D) 0.6487, (B) 1
delta=0.0 Ha: shift exact 7.91 eV, (D) 7.91 eV, (B) 0
delta=0.3 Ha: Z exact 0.7631, (D) 0.8131, (B) 1
delta=0.3 Ha: shift exact 5.97 eV, (D) 5.47 eV, (B) 0
ALL CHECKS PASSED
```
